# Hydrogen chloride released in the metal pulse of hafnium oxide deposition

A film of hafnium oxide is grown at about 573 K (300 °C) by alternating pulses of HfCl$_4$ and H$_2$O, each followed by a purge. A quartz crystal in the reactor records the mass. Relative to the start of the cycle, the gain is $m_1=67.5$ ng/cm$^2$ after the HfCl$_4$ pulse and its purge, and $m_0=50.0$ ng/cm$^2$ after the complete cycle. These are round values chosen for the example, not data from a particular reactor.

Use the molar masses 320.290 g/mol for HfCl$_4$, 210.488 g/mol for HfO$_2$, 36.458 g/mol for HCl and 18.015 g/mol for H$_2$O, written $M_{\rm HfCl_4}$ and so on. An asterisk marks a surface group. The "metal pulse" includes its purge, and $n$ is the mean number of HCl molecules that leave the surface in it, per hafnium atom adsorbed.

## Part (a): the mass balance

**Question.** Assume that growth is steady, that each cycle adds stoichiometric HfO$_2$, that no hafnium is lost after the first reading, and that HCl is the sole product leaving in the metal pulse. Write the reactions of both pulses and derive the ratio $R=m_1/m_0$ as a function of $n$. Evaluate it for $n=0$ to 4.

**Model answer.** Suppose first that an arriving molecule reacts with $k$ surface hydroxyls:

$$k\,{\rm OH^*}+{\rm HfCl_4}\rightarrow({\rm O^*})_k{\rm HfCl}_{4-k}+k\,{\rm HCl}.$$

The hydroxyls were on the crystal before the pulse, so their mass is already in the zero of the reading. What changes is that one HfCl$_4$ arrives and $k$ HCl leave. Averaged over all adsorbed hafnium, $k$ becomes $n$, and the gain per mole of hafnium is

$$\Delta M_1=M_{\rm HfCl_4}-nM_{\rm HCl}.$$

The water pulse removes the remaining chlorine and restores the hydroxyls:

$$({\rm O^*})_k{\rm HfCl}_{4-k}+2\,{\rm H_2O}\rightarrow{\rm HfO_2}+k\,{\rm OH^*}+(4-k)\,{\rm HCl}.$$

Each side has $k+2$ oxygen, four hydrogen and $4-k$ chlorine atoms. The mass change is

$$\Delta M_2=2M_{\rm H_2O}-(4-n)M_{\rm HCl}.$$

Adding the two changes, the terms in $n$ cancel:

$$\Delta M_1+\Delta M_2=M_{\rm HfCl_4}+2M_{\rm H_2O}-4M_{\rm HCl}=M_{\rm HfO_2}.$$

The full-cycle gain therefore does not depend on how the HCl is divided between the pulses; the intermediate reading does. If $N$ moles of hafnium adsorb per unit area, $m_1=N\Delta M_1$ and $m_0=NM_{\rm HfO_2}$. Dividing removes $N$:

$$R=\frac{M_{\rm HfCl_4}-nM_{\rm HCl}}{M_{\rm HfO_2}}.$$

| $n$ | 0 | 1 | 2 | 3 | 4 |
|---|---|---|---|---|---|
| $R$ | 1.522 | 1.348 | 1.175 | 1.002 | 0.829 |

At $n=0$ the whole molecule stays. At $n=4$ all chlorine has gone before water arrives, and the water pulse then adds mass. A steady ratio outside the range 0.829 to 1.522 would show that at least one assumption, or the reading, is wrong.

## Part (b): the inference

**Question.** Find $n$ from the two readings. State how precisely $R$ must be known to identify the nearest integer, and verify the mass change of the water pulse.

**Model answer.** Multiply the last equation by $M_{\rm HfO_2}$ and move the term in $n$ to the left:

$$nM_{\rm HCl}=M_{\rm HfCl_4}-RM_{\rm HfO_2},\qquad n=\frac{M_{\rm HfCl_4}-RM_{\rm HfO_2}}{M_{\rm HCl}}.$$

With $R=67.5/50.0=1.350$,

$$n=\frac{320.290-1.350\times210.488}{36.458}=\frac{36.13}{36.458}=0.991.$$

About one HCl is released per adsorbed hafnium, and about three chlorine atoms per hafnium remain for the water pulse.

The numerator is a small difference of large masses, so errors are amplified. Differentiating,

$$\frac{dn}{dR}=-\frac{M_{\rm HfO_2}}{M_{\rm HCl}}=-5.773.$$

An error of 0.01 in $R$ shifts $n$ by about 0.06. One is the nearest integer while $0.5<n<1.5$. Inserting these limits in $R(n)$ gives $1.262<R<1.435$, so the measured ratio may err by a little under 0.09 either way.

For the water pulse,

$$\Delta M_2=2(18.015)-3.009(36.458)=-73.7\ {\rm g/mol}.$$

The amount of hafnium is $50.0/210.488=0.2375$ nmol/cm$^2$, which gives $-17.5$ ng/cm$^2$, equal to $m_0-m_1$. The film becomes lighter because three departing HCl outweigh two arriving H$_2$O. This confirms the arithmetic, but it is no second measurement of $n$, since the same balance was used to find it.

## Part (c): amounts per area

**Question.** Convert the readings to hafnium, released HCl and remaining chlorine per nm$^2$, and to a thickness per cycle for an assumed film density of 9.0 g/cm$^3$. What do they imply about the hydroxyls consumed?

**Model answer.** Since 1 cm$^2$ is $10^{14}$ nm$^2$, the hafnium added per cycle is

$$\frac{50.0\times10^{-9}}{210.488}\times\frac{6.022\times10^{23}}{10^{14}}=1.43\ {\rm nm^{-2}}.$$

Multiplication by $n=0.991$ gives 1.42 HCl per nm$^2$ released in the metal pulse, and multiplication by 3.009 gives 4.30 chlorine atoms per nm$^2$ left behind. In the reaction of part (a) each released HCl takes its hydrogen from one hydroxyl, so about 1.4 hydroxyls per nm$^2$ are consumed. This is not the total hydroxyl density, because some may remain unreacted.

The thickness is mass per area divided by density:

$$\frac{50.0\times10^{-9}\ {\rm g/cm^2}}{9.0\ {\rm g/cm^3}}=5.56\times10^{-9}\ {\rm cm}=0.056\ {\rm nm}.$$

This is an average thickness, much less than an atomic layer. The density enters here but not in $n$. A calibration factor common to both mass readings would change all these areal amounts, but it cancels from $R$.

## Part (d): what the ratio cannot tell

**Question.** Does the result show that each hafnium atom loses one chlorine? Does it identify HCl as the product? Does it hold for the first cycle on a surface without hydroxyls?

**Model answer.** It does not show that each atom reacts alike. Let a fraction $p_k$ of the adsorbed hafnium release $k$ HCl. The mean gain is

$$\sum_k p_k(M_{\rm HfCl_4}-kM_{\rm HCl})=M_{\rm HfCl_4}-M_{\rm HCl}\sum_k kp_k,$$

because $\sum_kp_k=1$. The mean $n=\sum_kkp_k$ is all that enters. Half the atoms releasing two HCl and half releasing none give the same ratio as every atom releasing one.

This was tested by a random surface simulation that follows atoms through individual reactions. About 21,000 HfCl$_4$ molecules adsorb per cycle, water replaces the remaining chlorine by hydroxyl, and each hydroxyl pair then condenses to oxygen and water with probability 0.65. After 50 discarded cycles, 150 were counted. When a molecule could release zero, one or two HCl, the ratio was 1.351; the count gave $n=0.984$, and the masses alone gave 0.984. When zero and two were the permitted outcomes, 49% of the hafnium released two, and the ratio was again 1.351. The simulation tests the accounting; its reaction probabilities are chosen, not predicted.

Nor does mass identify the product. If $w$ water molecules per hafnium also leave during the metal pulse, for instance by

$$2\,{\rm OH^*}\rightarrow{\rm O^*}+{\rm H_2O},$$

the reading fixes the total mass lost:

$$nM_{\rm HCl}+wM_{\rm H_2O}=M_{\rm HfCl_4}-RM_{\rm HfO_2}=36.13\ {\rm g/mol}.$$

The extreme $n=0$ requires $w=36.13/18.015=2.01$. Two water molecules per hafnium and no HCl would thus give the same reading. They would need four hydroxyls per hafnium, or $4\times1.43=5.7$ per nm$^2$, against 1.4 per nm$^2$ for the HCl route. Detecting HCl released by the film during the metal pulse would exclude this extreme. Merely detecting HCl in the water pulse would not, since it appears in either case, but its amount would: four per hafnium in this extreme, against about three for the HCl route. To exclude a mixture of the two, the amount of either gas per hafnium in the metal pulse is enough, because the equation above then gives the other. Measuring both also tests the balance itself: a mismatch can come from further products, from later loss of hafnium or from another broken assumption. HCl that forms and stays on the surface is not counted in $n$, because its mass has not left.

The first cycle fails for another reason: the hydroxyls left at its end were not there at its start. In the simulation begun without hydroxyls no HCl could form in the metal pulse, yet the ratio was 1.436 and the formula returned $n=0.50$. The cycle gain per hafnium was $320.290/1.4356=223.1$ g/mol, which exceeds $M_{\rm HfO_2}$ by 12.6 g/mol. This excess is the water bound in the new hydroxyl layer, half a molecule per hydroxyl, compared with pure oxide. These numbers follow from the chosen condensation probability: the same first cycle returns $n=1.28$ if no hydroxyls condense and $n=0$ if all do. The simulation also lets HfCl$_4$ adsorb intact and in the usual amount, which a real surface without hydroxyls need not do. The formula needs cycles in which the surface returns to its initial state.

## Part (e): imperfect cycles

**Question.** Let a fraction $f$ of the adsorbed hafnium leave between the first reading and the end of the cycle. Let $w$ water molecules per adsorbed hafnium leave in the metal pulse. Let the film keep $c$ chlorine and $h$ hydrogen atoms per retained hafnium. Generalize the formula for $n$.

**Model answer.** The oxygen content follows from charge balance, with formal charges $+4$ for Hf, $-2$ for O, $-1$ for Cl and $+1$ for H. With $o$ oxygen atoms per hafnium,

$$4+h-2o-c=0,\qquad o=2+\frac{h-c}{2}.$$

A retained chlorine replaces half an oxygen, while a retained hydrogen brings half an oxygen with it. The film mass per mole of retained hafnium is

$$M_{\rm film}=M_{\rm Hf}+oM_{\rm O}+cM_{\rm Cl}+hM_{\rm H}.$$

Inserting $o$ and collecting terms,

$$M_{\rm film}=M_{\rm HfO_2}+c\left(M_{\rm Cl}-\frac{M_{\rm O}}2\right)+h\left(M_{\rm H}+\frac{M_{\rm O}}2\right).$$

With atomic masses 35.45, 15.999 and 1.008 g/mol for Cl, O and H, the brackets are 27.45 and 9.01 g/mol.

Per mole of *adsorbed* hafnium, the first reading is $M_{\rm HfCl_4}-nM_{\rm HCl}-wM_{\rm H_2O}$. The full-cycle gain is $(1-f)M_{\rm film}$, because just the retained fraction contributes. Their ratio is $R$, so

$$M_{\rm HfCl_4}-nM_{\rm HCl}-wM_{\rm H_2O}=R(1-f)M_{\rm film},$$

$$n=\frac{M_{\rm HfCl_4}-wM_{\rm H_2O}-R(1-f)M_{\rm film}}{M_{\rm HCl}}.$$

For $f=w=c=h=0$ this returns to part (b). The chemical form in which hafnium leaves does not matter, since $c$ and $h$ describe what remains. Weakly held HfCl$_4$ that survives to the first reading and leaves later is included in $f$; $n$ then refers to all hafnium present at that reading.

The simulation was repeated with one fault at a time. The faults were a 2% chance of losing each adsorbed hafnium in the water pulse, 0.5% of the chlorine escaping hydrolysis, 5% of the hydroxyls remaining after condensation being buried in each cycle, and a 20% chance for each hydroxyl pair to condense at the start of the metal pulse. The simple formula minus the counted $n$ gave $-0.158$, $+0.015$, $+0.019$ and $+0.056$ in that order. The extended formula, given the counted $f,w,c,h$, reproduced the counted $n$ within $10^{-9}$ in each run.

## Part (f): the crystal and its temperature

**Question.** The crystal has frequency $f_0=6.0$ MHz, density $\rho=2650$ kg/m$^3$ and shear modulus $\mu=29.5$ GPa. Derive its frequency drop for a thin rigid film of areal mass $m$ and evaluate it for both readings. Its frequency near 573 K is assumed to vary by 20 ppm/K. What mass error follows from a temperature step of 1.0 mK between the start of the cycle and the first reading?

**Model answer.** In a plate of thickness $d$ with its free face at $z=0$, the shear displacement is proportional to $\cos(qz)$, with $q=\omega/v$ and $v=\sqrt{\mu/\rho}$. At $z=d$ the plate must accelerate the film. The force per area on the film is $-\mu\,\partial u/\partial z$, and its acceleration is $-\omega^2u$, so

$$\mu q\sin(qd)=-m\omega^2\cos(qd).$$

Divide by $\mu q\cos(qd)$ and use $\mu q=\omega Z$, where $Z=\sqrt{\rho\mu}$:

$$\tan(qd)=-\frac{m\omega}{Z}.$$

The unloaded plate has $qd=\pi$ at $f_0$. If loading lowers the frequency by $\delta$, then $qd=\pi(f_0-\delta)/f_0=\pi-\pi\delta/f_0$, and

$$\tan\frac{\pi\delta}{f_0}=\frac{2\pi(f_0-\delta)m}{Z}.$$

For $\delta\ll f_0$ the tangent equals its argument and $f_0-\delta$ becomes $f_0$, which gives

$$\delta=\frac{2f_0^2m}{Z}.$$

Here $Z=8.84\times10^6$ kg m$^{-2}$ s$^{-1}$, and 50.0 ng/cm$^2$ is $5.00\times10^{-7}$ kg/m$^2$. The full-cycle drop is

$$\delta=\frac{2(6.0\times10^6)^2(5.00\times10^{-7})}{8.84\times10^6}=4.07\ {\rm Hz}.$$

After the metal pulse it is $1.350\times4.07=5.50$ Hz. Numerical solution of the tangent equation agrees with the linear law within one part in $10^5$ for both readings, so nonlinearity is negligible here.

The thermal shift is $6.0\times10^6\times20\times10^{-6}\times10^{-3}=0.120$ Hz. Read as mass, it is $50.0\times0.120/4.072=1.47$ ng/cm$^2$. If the frequency falls, this appears as a gain; if it rises, as a loss.

## Part (g): how firm is the conclusion?

**Question.** Take $f=0.02$, $c=0.02$, $h=0.05$, $w=0.10$, a reading error of 0.005 in $R$, and the thermal error of part (f), with the temperature back at its initial value when the full cycle is read. Find the change of $n$ from each, and judge the inference for a real reactor.

**Model answer.** Each effect is varied alone, with the other quantities as in part (b). The extended formula gives

$$\Delta n_f=\frac{RM_{\rm HfO_2}}{M_{\rm HCl}}f=7.79f=+0.156,$$

$$\Delta n_c=-\frac{1.350\times27.45}{36.458}c=-0.020,\qquad
\Delta n_h=-\frac{1.350\times9.01}{36.458}h=-0.017,$$

$$\Delta n_w=-\frac{18.015}{36.458}w=-0.049.$$

These are corrections to be added to 0.991. They have the opposite sign to the errors of the simple formula in part (e).

Raising $R$ by 0.005 changes $n$ by $-5.773\times0.005=-0.029$. An apparent thermal gain raises $R$ by $1.474/50.0=0.0295$ and changes the inferred $n$ by $-0.170$. Both signs reverse if the error reverses.

The six magnitudes add to 0.44, less than the distance from 0.991 to either 0.5 or 1.5. For these assumed sizes, and to first order in them, one remains the nearest integer. If $f$, $c$, $h$ and $w$ may each lie anywhere between zero and the assumed value, and the two measurement errors may have either sign, the extended formula with all effects combined puts $n$ between about 0.70 and 1.34. "About one" is therefore justified for these assumed sizes, and only if the crystal temperature is held to about 1 mK (a 10 mK step would shift $n$ by 1.7), while the decimals of 0.991 reflect the arithmetic and not the knowledge of the surface.

The margins are unequal. Hafnium loss alone would carry $n$ past 1.5 at $f=(1.5-0.991)/7.79=0.065$. A temperature step alone would carry it below 0.5 at about $0.491/0.170=2.9$ mK. Averaging many cycles reduces random drift, but it removes neither a steady drift nor a temperature change that each HfCl$_4$ pulse repeats. Pulsing inert gas in place of HfCl$_4$, with the same flow and timing, gives an estimate of the part of that repeated change caused by the gas switching; heat released by the surface reaction is not included.

The film density, the impurity contents and the thermal slope are assumed values, and a given reactor needs its own. The largest of the six changes in this example comes from the assumption that the crystal reads mass alone: the crystal also responds to temperature, and with the assumed slope a 1 mK step that is present at the first reading and gone at the second already moves $n$ by 0.17. The history matters: in the direction of an apparent gain, the same step persisting through both readings changes $n$ by $+0.06$, and a steady drift reaching 1 mK at the first reading and 2 mK at the second changes it by $+0.27$. Hydroxyl coverage depends on temperature, so the value of $n$ found here should not be carried to another deposition temperature without a new measurement. The numerical output below lists the values used.

## Numbers as computed

```
Atomic masses Hf, O, Cl, H: 178.49, 15.999, 35.45, 1.008 g/mol
M(HfCl4) = 320.290 g/mol
M(HfO2) = 210.488 g/mol
M(HCl) = 36.458 g/mol
M(H2O) = 18.015 g/mol
Mass ratio for n = 0: 1.5217
Mass ratio for n = 1: 1.3484
Mass ratio for n = 2: 1.1752
Mass ratio for n = 3: 1.0020
Mass ratio for n = 4: 0.8288
Full-cycle gain = 50.0 ng/cm2
Gain after metal pulse = 67.5 ng/cm2
Measured ratio R = 1.350
Inferred HCl per Hf, n = 0.991
Cl left per Hf = 3.009
Water-pulse mass change = -17.50 ng/cm2
Hf added per cycle = 1.431 per nm2
HCl released in metal pulse = 1.418 per nm2
Cl left after metal pulse = 4.304 per nm2
Assumed film density = 9.0 g/cm3
Thickness per cycle = 0.0556 nm
Sensitivity dn/dR = -5.773
R range with nearest integer one: 1.2618 to 1.4351
H2O per Hf that would mimic R with no HCl = 2.006
Simulation, steady: R = 1.3513
  counted n = 0.9838, inferred n = 0.9837
Simulation, only 0 or 2 HCl per Hf: R = 1.3512
  counted n = 0.9841, share with 2 = 0.4920
Simulation, first cycle without OH: R = 1.4356
  counted n = 0.0000, simple inference = 0.4967
Simulation, Hf loss: simple n minus counted n = -0.1584
Simulation, trapped Cl: simple n minus counted n = +0.0152
Simulation, trapped OH: simple n minus counted n = +0.0185
Simulation, early water: simple n minus counted n = +0.0564
Crystal frequency = 6.0 MHz
Quartz density = 2650 kg/m3, shear modulus = 29.5 GPa
Frequency drop, full cycle = 4.072 Hz
Frequency drop, metal pulse = 5.497 Hz
Assumed f = 0.02, c = 0.02, h = 0.05, w = 0.1
Assumed thermal slope = 20 ppm/K, step = 1.0 mK
Thermal shift = 0.120 Hz = 1.474 ng/cm2
Change of n from later Hf loss = +0.1559
Change of n from residual Cl = -0.0203
Change of n from residual H = -0.0167
Change of n from early water loss = -0.0494
Change of n from ratio reading +0.005 = -0.0289
Change of n from apparent thermal mass gain = -0.1702
Sum of sizes of these changes = 0.441
```
